# Appendix: Magnon chemical potential and the non-local signal of an easy-axis antiferromagnet film

## 1. Setting, conventions and result

A film of $\alpha$-Fe$_2$O$_3$, taken as an easy-axis antiferromagnetic insulator, carries two parallel metal strips, an injector and a detector. The strips run along $y$ with length $L$, the film normal is $z$, and the film has thickness $t$. The gap between the facing edges of the strips is $0<x<d$. The strips are long compared with $d$, and end effects are neglected. The easy axis lies along $x$, and no magnetic field is applied.

The film has two degenerate magnon modes, labelled $s=\pm$, which carry spin $\pm\hbar$ along the easy axis. Each mode has a chemical potential $\mu_s$, which vanishes in equilibrium. The magnon spin chemical potential is

$$\mu_m=\tfrac12(\mu_+-\mu_-).$$

Spin densities and spin currents are counted in units of $\hbar$. The spin current density is therefore $j=J_+-J_-$, where $J_s$ is the number current density of mode $s$ along $x$.

A charge current $I$ along the injector produces, by the spin Hall effect, an electron spin accumulation polarised along $x$. Spin exchange at the interface is taken to be fast enough to bring the magnons under the strip into equilibrium with it. An electron spin flip that emits a magnon of mode $\pm$ releases the energy $\pm(\mu_\uparrow-\mu_\downarrow)$, so this equilibrium means $\mu_\pm=\pm(\mu_\uparrow-\mu_\downarrow)$ and $\mu_m=\mu_\uparrow-\mu_\downarrow\equiv\mu_0$. In linear response $\mu_0=\eta_i I$.

The detector is taken as a perfect spin sink, which holds $\mu_m=0$ beneath it. It turns the absorbed spin per unit time, $J_d=tL\,j(d)$, into a voltage $V_d=\eta_dJ_d$ by the inverse spin Hall effect. The constants $\eta_i$ and $\eta_d$ do not depend on $d$, and their signs include those of the spin Hall angles and of the voltage leads. The non-local resistance is $R_{nl}=V_d/I$.

If the scattering that conserves magnon number is fast and spin relaxation is slow, then

$$j=-\sigma_m\,\partial_x\mu_m,\qquad \nabla^2\mu_m=\frac{\mu_m}{\lambda_m^2},$$

$$\boxed{R_{nl}=\eta_i\eta_d\,tL\,\frac{\sigma_m}{\lambda_m\sinh(d/\lambda_m)}}$$

Here $\sigma_m$ is the magnon spin conductivity and $\lambda_m$ the magnon spin diffusion length. The first derivation obtains both laws from kinetic theory and solves a boundary-value problem. The second sums the random walks that lead from injector to detector.

## 2. First derivation: kinetic equation and boundary-value problem

**Local equilibrium.** Let $f_s(x,\mathbf k)$ be the occupation of mode $s$, with energy $\varepsilon_k$ and velocity $\mathbf v=\hbar^{-1}\nabla_k\varepsilon_k$. Fast number-conserving collisions exchange energy with a lattice at uniform temperature $T$. They bring the part of $f_s$ that is even in $\mathbf k$ to a Bose function with its own chemical potential. For $|\mu_s|$ small compared with $k_BT$ and with the magnon gap,

$$f_s^{\rm even}=n_B(\varepsilon_k)+\left(-\frac{\partial n_B}{\partial\varepsilon}\right)\mu_s,\qquad n_B(\varepsilon)=\frac{1}{e^{\varepsilon/k_BT}-1}.$$

**Current.** Let momentum relax at the rate $1/\tau_p$, the same for both modes and all $\mathbf k$. The odd part of the stationary Boltzmann equation is $v_x\partial_xf_s^{\rm even}=-f_s^{\rm odd}/\tau_p$, hence

$$f_s^{\rm odd}=-\tau_pv_x\left(-\frac{\partial n_B}{\partial\varepsilon}\right)\partial_x\mu_s.$$

Multiplying by $v_x$, integrating over $\mathbf k$ and subtracting the two modes gives $j=-\sigma_m\partial_x\mu_m$ with

$$\sigma_m=2\int\!\frac{d^3k}{(2\pi)^3}\,\tau_pv_x^2\left(-\frac{\partial n_B}{\partial\varepsilon}\right).$$

The factor 2 arises because $\mu_+-\mu_-=2\mu_m$. In the same way the spin density is

$$n_+-n_-=\chi\mu_m,\qquad \chi=2\int\!\frac{d^3k}{(2\pi)^3}\left(-\frac{\partial n_B}{\partial\varepsilon}\right).$$

**Balance.** Integrated over $\mathbf k$, the number-conserving collisions drop out of the Boltzmann equation. The remaining slow processes remove magnons of mode $s$ at a rate per volume that is linear in the chemical potentials. Since the modes are equivalent, this rate has the form $A\mu_s+B\mu_{-s}$ with the same $A$ and $B$ for both. The difference of the two balances is

$$\partial_xj=-2(A-B)\mu_m\equiv-\frac{\chi\mu_m}{\tau_s},$$

which defines the spin relaxation time $\tau_s$. A process that removes one magnon of each mode has a rate proportional to $\mu_++\mu_-$. It contributes equally to $A$ and $B$ and leaves $\tau_s$ unchanged, as conservation of spin requires.

In an isotropic medium the same steps give $\mathbf j=-\sigma_m\nabla\mu_m$ and $\nabla\cdot\mathbf j=-\chi\mu_m/\tau_s$. Together they yield

$$\nabla^2\mu_m=\frac{\mu_m}{\lambda_m^2},\qquad \lambda_m^2=\frac{\sigma_m\tau_s}{\chi}=D\tau_s,\qquad D=\frac{\sigma_m}{\chi}.$$

**Solution between the strips.** No spin current crosses the film surfaces in the gap, and $t$ is small compared with $d$ and $\lambda_m$, so $\mu_m$ does not vary along $z$. With strips long compared with $d$ and end effects neglected, it does not vary along $y$ either. The potential then depends on $x$ alone, and the equation becomes $\mu_m''=\mu_m/\lambda_m^2$. Its general solution is

$$\mu_m=a_1\sinh\frac{x}{\lambda_m}+a_2\sinh\frac{d-x}{\lambda_m}.$$

The sink condition $\mu_m(d)=0$ gives $a_1=0$, and $\mu_m(0)=\mu_0$ gives $a_2=\mu_0/\sinh(d/\lambda_m)$. Therefore

$$\mu_m(x)=\mu_0\frac{\sinh[(d-x)/\lambda_m]}{\sinh(d/\lambda_m)},\qquad j(x)=\frac{\sigma_m\mu_0}{\lambda_m}\frac{\cosh[(d-x)/\lambda_m]}{\sinh(d/\lambda_m)}.$$

At the detector edge the hyperbolic cosine equals 1, so

$$j(d)=\frac{\sigma_m\mu_0}{\lambda_m\sinh(d/\lambda_m)}.$$

Multiplication by $tL\eta_d$ and insertion of $\mu_0=\eta_iI$ give the boxed result.

The ratio $j(d)/j(0)=1/\cosh(d/\lambda_m)$ is the fraction of the spin entering the gap that reaches the detector. The rest, $j(0)-j(d)$, equals the spin relaxed in the gap, $\int_0^d\chi\mu_m\,dx/\tau_s$.

## 3. Second derivation: sum over random walks

**Walk rules.** Divide the gap into cells of length $a$, with $d=Na$ and $N\ge2$. Cell 0 belongs to the injector, cell $N$ to the detector, and cells $1,\dots,N-1$ lie between them. For bosons, hopping between neighbouring cells with occupations $n$ and $n'$ has a net rate proportional to

$$n(1+n')-n'(1+n)=n-n'.$$

The stimulated terms cancel, so excess spin moves like a set of independent walkers. In each time step $\delta t$ a walker survives with probability $q=1-\delta t/\tau_s$. A survivor hops left or right with probability $\tfrac12$ each.

Without relaxation, the net flow per area between neighbouring cells with spin densities $\rho$ and $\rho'$ is $a(\rho-\rho')/(2\delta t)$. For smooth $\rho=\chi\mu_m$ this equals $-D\chi\,\partial_x\mu_m$ with

$$D=\frac{a^2}{2\delta t},\qquad \sigma_m=\chi D.$$

**All paths to the detector.** The injector keeps $S_0=\chi\mu_0\,atL$ walkers in cell 0. Each one enters cell 1 in a given step with probability $q/2$. The entries of the matrix $K$ are $q/2$ between neighbouring inner cells and 0 otherwise. The weight of all walks of $m$ steps from cell 1 to cell $N-1$ that stay among the inner cells is $(K^m)_{1,N-1}$. A last hop, of weight $q/2$, reaches the detector. In the steady state the contributions of all earlier steps add up, and the number of arrivals per step is $S_0P_N$ with

$$P_N=\left(\frac q2\right)^2\sum_{m=0}^{\infty}(K^m)_{1,N-1}=\left(\frac q2\right)^2\left[(1-K)^{-1}\right]_{1,N-1}.$$

The series converges because the eigenvalues of $K$ are $q\cos(\pi k/N)$ with $k=1,\dots,N-1$, all smaller than 1 in magnitude. Walks that return to cell 0 are left out of the sum, since the injector keeps the population of that cell fixed.

**Evaluation by determinants.** The matrix $1-K$ is tridiagonal. The minor needed for its corner inverse element is triangular, with $N-2$ diagonal entries $-q/2$. Cramer's rule gives, after the signs cancel,

$$\left[(1-K)^{-1}\right]_{1,N-1}=\frac{(q/2)^{N-2}}{\Delta_{N-1}},$$

where $\Delta_n$ is the determinant for $n$ inner cells. Expansion along the last row gives

$$\Delta_n=\Delta_{n-1}-\frac{q^2}{4}\Delta_{n-2},\qquad \Delta_0=\Delta_1=1.$$

With $\cosh\theta=1/q$ the solution is

$$\Delta_n=\left(\frac q2\right)^n\frac{\sinh[(n+1)\theta]}{\sinh\theta}.$$

It meets both starting values, and it obeys the recursion because $\sinh[(n+1)\theta]+\sinh[(n-1)\theta]=2\cosh\theta\,\sinh n\theta$. Hence

$$P_N=\frac q2\,\frac{\sinh\theta}{\sinh N\theta}=\frac{\tanh\theta}{2\sinh N\theta}.$$

**Diffusive limit.** The spin absorbed per unit time is $J_d=S_0P_N/\delta t$. With $1/\delta t=2D/a^2$ it becomes

$$J_d=tL\,\chi D\,\mu_0\,\frac{\tanh\theta}{a\,\sinh N\theta}.$$

Let $a\to0$ at fixed $D$, $\tau_s$ and $d$. Then $1-q=\delta t/\tau_s=a^2/(2D\tau_s)=a^2/(2\lambda_m^2)$, and $\cosh\theta=1/q$ gives $\theta\to a/\lambda_m$. It follows that $\tanh\theta/a\to1/\lambda_m$ and $N\theta\to d/\lambda_m$, so

$$J_d=tL\,\frac{\sigma_m\mu_0}{\lambda_m\sinh(d/\lambda_m)}.$$

With $V_d=\eta_dJ_d$ and $\mu_0=\eta_iI$ this is again the boxed result.

As a numerical check, take $d/\lambda_m=$ 2 and $N=$ 50. Direct inversion of $1-K$ gives $J_d\lambda_m/(tL\sigma_m\mu_0)=$ 0.2755, while the continuum formula gives 0.2757.

## 4. Limits and a model film

For $d\ll\lambda_m$, $\sinh(d/\lambda_m)\to d/\lambda_m$ and

$$R_{nl}\to\eta_i\eta_d\,tL\,\frac{\sigma_m}{d}.$$

The diffusion length drops out, and the film acts as a spin resistor of length $d$. For $d\gg\lambda_m$, the identity $1/\sinh u=2e^{-u}/(1-e^{-2u})$ gives

$$R_{nl}\to\eta_i\eta_d\,tL\,\frac{2\sigma_m}{\lambda_m}\,e^{-d/\lambda_m}.$$

Between these limits the logarithmic slope is

$$-\frac{d\ln|R_{nl}|}{dd}=\frac{1}{\lambda_m\tanh(d/\lambda_m)}.$$

An exponential fitted over a short range of distances around $d$ therefore returns the length $\lambda_m\tanh(d/\lambda_m)$, which is smaller than $\lambda_m$.

For a numerical illustration, let both modes have the model dispersion $\varepsilon_k=\sqrt{\Delta^2+(\hbar v_\infty k)^2}$. With $\kappa=\hbar v_\infty k/k_BT$ and $w=\sqrt{\kappa^2+(\Delta/k_BT)^2}$, the speed is $v_\infty\kappa/w$. The angular average of $v_x^2$ is $v^2/3$, and

$$D=\frac{v_\infty^2\tau_p}{3}\,\frac{\int_0^\infty\kappa^4w^{-2}g(w)\,d\kappa}{\int_0^\infty\kappa^2g(w)\,d\kappa},\qquad g(w)=\frac{e^{-w}}{(1-e^{-w})^2}.$$

The temperature is 100 K. The assumed parameters are a gap $\Delta$ of 5 meV, a limiting speed $v_\infty$ of 20 km/s, $\tau_p=$ 0.5 ps and $\tau_s=$ 10 ns. They define a model film and are not data for $\alpha$-Fe$_2$O$_3$. The formulas give $D=$ 0.582 cm²/s and $\lambda_m=$ 763 nm. The length $v_\infty\tau_p$, an upper bound on the mean free path, is 10.0 nm. This is less than a tenth of $\lambda_m$ and of every distance in the table.

| $d$ (nm) | $d/\lambda_m$ | $R_{nl}$ / its $1/d$ form | $R_{nl}$ / its exponential form | $j(d)/j(0)$ |
|---|---|---|---|---|
| 200 | 0.262 | 0.989 | 2.45 | 0.967 |
| 700 | 0.917 | 0.872 | 1.19 | 0.689 |
| 2000 | 2.62 | 0.383 | 1.01 | 0.145 |
| 4000 | 5.24 | 0.0555 | 1.00 | 0.0106 |

In the first row the signal lies within one twentieth of the $1/d$ form. In the last row it lies within one thousandth of the exponential form.

## 5. What each route assumes

**Both routes** assume linear response, two equivalent modes, a uniform temperature, a film thin compared with $d$ and $\lambda_m$, strips long compared with $d$ with end effects neglected, and slow spin relaxation. Both also fix $\mu_m$ at the two strip edges.

Suppose that the region under the detector, instead of holding $\mu_m(d)=0$, takes up the current $j(d)=\sigma_m\mu_m(d)/\ell$, with a constant length $\ell$. The diffusion equation with $\mu_m(0)=\mu_0$ then gives

$$j(d)=\frac{\sigma_m\mu_0}{\lambda_m\sinh(d/\lambda_m)+\ell\cosh(d/\lambda_m)}.$$

The boxed form follows when $\ell\ll\lambda_m\tanh(d/\lambda_m)$. For $d\ll\lambda_m$ this condition reads $\ell\ll d$.

**The first route** assumes a Boltzmann description with a single momentum relaxation time. Number-conserving collisions must establish a Bose distribution in each mode over lengths much shorter than $d$ and $\lambda_m$. In return it expresses $\sigma_m$, $\chi$ and $D$ through the magnon spectrum.

**The second route** assumes unbiased hops without memory, with one step length, one step time and one survival probability for all walkers. It needs no magnon spectrum and solves no differential equation, but it takes $\chi$, $D$ and $\tau_s$ as given. Its diffusive limit requires the step length to be small compared with $d$ and $\lambda_m$.